# Three-Point Thermal Averaging of a Gap over One Mode: a program that tests the result

```python
"""Thermal average of a gap over one harmonic mode from three displacements.

Result under test: for a gap G(u) of degree five or less in the displacement u,
    <G> = 2/3 G(0) + 1/6 [G(+sqrt(3) sigma) + G(-sqrt(3) sigma)],
    sigma^2 = hbar/(2 M omega) coth(hbar omega / (2 k T)),
whereas the equal-weight pair at +-sigma misses 2 a4 sigma^4 of a quartic gap.
M: mode mass, omega: angular frequency, T: temperature, k: Boltzmann constant,
a1..a4: coefficients of u..u^4 in the gap. Lengths in nm, energies in eV.
The reference average comes from diagonalizing the oscillator on a grid and
summing Boltzmann-weighted state densities; it uses no Gaussian and no sigma.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Chosen model parameters
mode_energy = 0.020          # eV
mass_u = 16.0                # atomic mass units
gap0 = 5.5                   # eV
a1, a2, a3, a4 = 8.0, 400.0, -3000.0, -1.0e5   # eV/nm^n
T_use = 400.0                # K
k_B = const.k / const.e      # eV/K
hbar2_over_M = const.hbar**2 / (mass_u * const.atomic_mass) / const.e * 1e18
stiffness = mode_energy**2 / hbar2_over_M      # M omega^2, eV/nm^2


def gap(u):
    return gap0 + a1*u + a2*u**2 + a3*u**3 + a4*u**4


def sigma_of(T):
    factor = 1.0 if T == 0 else 1/np.tanh(mode_energy/(2*k_B*T))
    return np.sqrt(hbar2_over_M/(2*mode_energy)*factor)


def three_point(f, s):
    d = np.sqrt(3.0)*s
    return 2*f(0.0)/3 + (f(d) + f(-d))/6


def pair(f, s, c=1.0):
    return (f(c*s) + f(-c*s))/2


# Grid Hamiltonian with the sinc-function kinetic energy
grid = np.linspace(-0.16, 0.16, 301)
step = grid[1] - grid[0]
index = np.arange(grid.size)
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2/3, 2.0*(-1.0)**np.abs(diff)/safe**2)
kinetic *= hbar2_over_M/(2*step**2)


def solve_mode(potential):
    return np.linalg.eigh(kinetic + np.diag(potential))


def thermal_probability(levels, states, T):
    if T == 0:
        weights = np.zeros(levels.size)
        weights[0] = 1.0
    else:
        weights = np.exp(-(levels - levels[0])/(k_B*T))
        weights /= weights.sum()
    return (states**2) @ weights


harmonic = 0.5*stiffness*grid**2
levels, states = solve_mode(harmonic)
sigma = sigma_of(T_use)
prob = thermal_probability(levels, states, T_use)

# The thermal position density is Gaussian with the stated width
gauss = np.exp(-grid**2/(2*sigma**2))/(sigma*np.sqrt(2*np.pi))
assert np.max(np.abs(prob/step - gauss)) < 1e-7*gauss.max()

# Monomials: exact through degree five, first failure at degree six
moments = []
for degree in range(7):
    true = prob @ (grid/sigma)**degree
    rule = three_point(lambda u: (u/sigma)**degree, sigma)
    moments.append((true, rule))
    if degree < 6:
        assert abs(true - rule) < 1e-7
    else:
        assert abs(true - rule - 6) < 1e-6

# The moment conditions have one solution with positive amplitude
c, w, w0 = sp.symbols("c w w0", positive=True)
solutions = sp.solve([w0 + 2*w - 1, 2*w*c**2 - 1, 2*w*c**4 - 3],
                     [c, w, w0], dict=True)
assert len(solutions) == 1
found = solutions[0]
assert found[c] == sp.sqrt(3) and found[w] == sp.Rational(1, 6)
assert found[w0] == sp.Rational(2, 3)

# Gap averages at several temperatures
rows = []
for T in (0.0, 300.0, 400.0):
    s = sigma_of(T)
    p = thermal_probability(levels, states, T)
    reference = p @ gap(grid)
    rule, two = three_point(gap, s), pair(gap, s)
    assert abs(reference - rule) < 1e-8
    assert abs(reference - (gap0 + a2*s**2 + 3*a4*s**4)) < 1e-8
    assert abs(reference - two - 2*a4*s**4) < 1e-8
    assert abs(reference - two) > 1e-4
    tuned = brentq(lambda x: pair(gap, s, x) - reference, 0.5, 1.2)
    rows.append((T, s, reference, rule, two, tuned))
assert abs(rows[0][5] - rows[2][5]) > 0.01   # no universal pair amplitude
reference = rows[2][2]

# Thermal spread of the gap: degree eight, so the rule is not exact
spread = np.sqrt(prob @ (gap(grid) - reference)**2)
spread_rule = np.sqrt(three_point(lambda u: (gap(u) - reference)**2, sigma))
assert abs(spread - spread_rule) > 1e-5

# Sixth-order coupling continuing the even series geometrically
a6 = a4**2/a2
error6 = (prob @ (gap(grid) + a6*grid**6)
          - three_point(lambda u: gap(u) + a6*u**6, sigma))
assert abs(error6 - 6*a6*sigma**6) < 1e-8

# Kink: a model gap term slope*|u| (a linearly split band edge gives -|u|)
slope = 8.0
half = quad(lambda x: x*np.exp(-x*x/2)/np.sqrt(2*np.pi), 0, np.inf)[0]
kink_true = 2*slope*sigma*half
kink_rule = three_point(lambda u: slope*abs(u), sigma)
assert abs(kink_true - slope*sigma*np.sqrt(2/np.pi)) < 1e-9
assert abs(kink_rule - slope*sigma/np.sqrt(3)) < 1e-12

# Two equal modes with quartic gap term a4 (u^2 + v^2)^2
joint = prob @ (a4*(grid[:, None]**2 + grid[None, :]**2)**2) @ prob
separate = 2*(prob @ (a4*grid**4))
cross = joint - separate
nodes = np.array([0.0, 1.0, -1.0])*np.sqrt(3)*sigma
weights3 = np.array([2/3, 1/6, 1/6])
nine = weights3 @ (a4*(nodes[:, None]**2 + nodes[None, :]**2)**2) @ weights3
assert abs(cross - 2*a4*sigma**4) < 1e-8
assert abs(joint - nine) < 1e-8

# Anharmonic potential: extra terms k3 u^3 + k4 u^4
k3, k4 = -300.0, 1.0e4
anh_levels, anh_states = solve_mode(harmonic + k3*grid**3 + k4*grid**4)
anh_prob = thermal_probability(anh_levels, anh_states, T_use)
anh_change = anh_prob @ gap(grid) - reference
anh_mean = anh_prob @ grid
anh_square = anh_prob @ grid**2 - sigma**2
assert abs(anh_prob[0]) < 1e-12 and abs(anh_prob[-1]) < 1e-12

# Thermal expansion from rough typical values
alpha, volume_potential, delta_T = 1.0e-5, -5.0, 100.0
expansion = volume_potential*3*alpha*delta_T

node = np.sqrt(3)*sigma
print(f"mode energy: {1e3*mode_energy:.1f} meV")
print(f"mode mass: {mass_u:.1f} u")
print(f"gap at rest: {gap0:.4f} eV")
print(f"a1: {a1:.1f} eV/nm")
print(f"a2: {a2:.1f} eV/nm^2")
print(f"a3: {a3:.1f} eV/nm^3")
print(f"a4: {a4:.1f} eV/nm^4")
print(f"temperature of use: {T_use:.0f} K")
print(f"k T at use: {1e3*k_B*T_use:.3f} meV")
print(f"M omega^2: {stiffness:.3f} eV/nm^2")
print(f"sigma: {sigma:.6f} nm")
print(f"sqrt(3) sigma: {node:.6f} nm")
print(f"gap at +sqrt(3) sigma: {gap(node):.6f} eV")
print(f"gap at -sqrt(3) sigma: {gap(-node):.6f} eV")
print(f"gap at +sigma: {gap(sigma):.6f} eV")
print(f"gap at -sigma: {gap(-sigma):.6f} eV")
print(f"quadratic part a2 sigma^2: {1e3*a2*sigma**2:.3f} meV")
print(f"quartic part 3 a4 sigma^4: {3e3*a4*sigma**4:.3f} meV")
print("mean gap at each temperature:")
for T, s, ref, rule, two, tuned in rows:
    print(f" T = {T:.0f} K: sigma = {s:.6f} nm")
    print(f"  grid reference: {ref:.6f} eV")
    print(f"  three-point rule: {rule:.6f} eV")
    print(f"  pair at +-sigma: {two:.6f} eV")
    print(f"  reference shift: {1e3*(ref-gap0):.3f} meV")
    print(f"  pair minus reference: {1e3*(two-ref):.3f} meV")
    print(f"  tuned pair amplitude / sigma: {tuned:.4f} (no unit)")
print(f"6th moment/sigma^6, grid: {moments[6][0]:.4f} (no unit)")
print(f"6th moment/sigma^6, rule: {moments[6][1]:.4f} (no unit)")
print(f"gap spread, grid: {1e3*spread:.3f} meV")
print(f"gap spread, rule: {1e3*spread_rule:.3f} meV")
print(f"a6: {a6:.3e} eV/nm^6; missed: {1e3*error6:.3f} meV")
print(f"kink slope: {slope:.1f} eV/nm")
print(f"kink mean, true: {1e3*kink_true:.3f} meV")
print(f"kink mean, rule: {1e3*kink_rule:.3f} meV")
print(f"two-mode cross term: {1e3*cross:.3f} meV")
print(f"k3: {k3:.1f} eV/nm^3; k4: {k4:.1f} eV/nm^4")
print(f"anharmonic change of mean gap: {1e3*anh_change:.3f} meV")
print(f" mean displacement: {anh_mean:.6f} nm")
print(f" part a1 <u>: {1e3*a1*anh_mean:.3f} meV")
print(f" part a2 change of <u^2>: {1e3*a2*anh_square:.3f} meV")
print(f"linear expansion: {alpha:.1e} 1/K over {delta_T:.0f} K")
print(f"volume deformation potential: {volume_potential:.1f} eV")
print(f"expansion shift of gap: {1e3*expansion:.3f} meV")
print(f"phonon energy / gap: {mode_energy/gap0:.5f} (no unit)")
print("tests ok")
```

Printed output:

```
mode energy: 20.0 meV
mode mass: 16.0 u
gap at rest: 5.5000 eV
a1: 8.0 eV/nm
a2: 400.0 eV/nm^2
a3: -3000.0 eV/nm^3
a4: -100000.0 eV/nm^4
temperature of use: 400 K
k T at use: 34.469 meV
M omega^2: 153.104 eV/nm^2
sigma: 0.015212 nm
sqrt(3) sigma: 0.026349 nm
gap at +sqrt(3) sigma: 5.885414 eV
gap at -sqrt(3) sigma: 5.573591 eV
gap at +sigma: 5.698350 eV
gap at -sigma: 5.476074 eV
quadratic part a2 sigma^2: 92.567 meV
quartic part 3 a4 sigma^4: -16.066 meV
mean gap at each temperature:
 T = 0 K: sigma = 0.008082 nm
  grid reference: 5.524846 eV
  three-point rule: 5.524846 eV
  pair at +-sigma: 5.525699 eV
  reference shift: 24.846 meV
  pair minus reference: 0.853 meV
  tuned pair amplitude / sigma: 0.9830 (no unit)
 T = 300 K: sigma = 0.013311 nm
  grid reference: 5.561457 eV
  three-point rule: 5.561457 eV
  pair at +-sigma: 5.567737 eV
  reference shift: 61.457 meV
  pair minus reference: 6.279 meV
  tuned pair amplitude / sigma: 0.9504 (no unit)
 T = 400 K: sigma = 0.015212 nm
  grid reference: 5.576501 eV
  three-point rule: 5.576501 eV
  pair at +-sigma: 5.587212 eV
  reference shift: 76.501 meV
  pair minus reference: 10.711 meV
  tuned pair amplitude / sigma: 0.9329 (no unit)
6th moment/sigma^6, grid: 15.0000 (no unit)
6th moment/sigma^6, rule: 9.0000 (no unit)
gap spread, grid: 129.480 meV
gap spread, rule: 140.739 meV
a6: 2.500e+07 eV/nm^6; missed: 1.859 meV
kink slope: 8.0 eV/nm
kink mean, true: 97.102 meV
kink mean, rule: 70.263 meV
two-mode cross term: -10.711 meV
k3: -300.0 eV/nm^3; k4: 10000.0 eV/nm^4
anharmonic change of mean gap: -0.993 meV
 mean displacement: 0.000983 nm
 part a1 <u>: 7.862 meV
 part a2 change of <u^2>: -10.217 meV
linear expansion: 1.0e-05 1/K over 100 K
volume deformation potential: -5.0 eV
expansion shift of gap: -15.000 meV
phonon energy / gap: 0.00364 (no unit)
tests ok
```
